# Why nonorthogonal crystal orbital Hamilton populations depend on the energy zero: a numerical check

```python
# Result under test: a uniform shift c of the electron potential energy turns
# H into H + c S in a nonorthogonal basis. Density and level differences stay,
# but the integrated crystal orbital Hamilton population (ICOHP) of a bond A-B,
#   I_AB = 2 sum_{i in A, j in B} P_ij H_ij,
# changes by c O_AB, with O_AB = 2 sum_{i in A, j in B} P_ij S_ij.
# P: density matrix (both spins), H: Kohn-Sham matrix, S: overlap matrix.
# Example: TiCl4, PBE; c is set by a zero cell-average electrostatic potential.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, cholesky
from pyscf import gto, dft, lib

lib.num_threads(1)
HARTREE = const.physical_constants['Hartree energy in eV'][0]
BOHR = const.physical_constants['Bohr radius'][0]
BOND_LENGTH = 2.17      # angstrom, rough typical value
CELL_EDGE = 10.0        # angstrom
SOURCE_TEMPERATURE = 300.0  # kelvin


def make_molecule(basis):
    d = BOND_LENGTH / np.sqrt(3)
    corners = [(d, d, d), (d, -d, -d), (-d, d, -d), (-d, -d, d)]
    atoms = [('Ti', (0.0, 0.0, 0.0))] + [('Cl', p) for p in corners]
    return gto.M(atom=atoms, basis=basis, verbose=0)


def run_scf(mol, shift=0.0, parent=None):
    """Self-consistent PBE with a uniform extra potential energy (hartree)."""
    mf = dft.RKS(mol)
    mf.xc = 'PBE'
    mf.verbose = 0
    mf.conv_tol = 1e-10
    mf.conv_tol_grad = 1e-6
    mf.grids.atom_grid = {'Ti': (50, 194), 'Cl': (50, 194)}
    if parent is not None:
        mf._eri = parent._eri
        mf.grids = parent.grids
    overlap = mf.get_ovlp()
    core = mf.get_hcore() + shift * overlap
    mf.get_hcore = lambda *args, **kwargs: core
    mf.kernel()
    assert mf.converged
    ham = np.asarray(mf.get_fock(dm=mf.make_rdm1()))
    levels, orbitals = eigh(ham, overlap)
    return mf, ham, overlap, levels, orbitals


def density_matrix(orbitals, first, last):
    block = orbitals[:, first:last]
    return 2 * block @ block.T


def atom_table(mol, dens, matrix):
    """Sum P_ij M_ij over the functions of each ordered pair of atoms."""
    cuts = mol.aoslice_by_atom()[:, 2:4]
    prod = dens * matrix
    return np.array([[prod[a:b, c:d].sum() for c, d in cuts]
                     for a, b in cuts])


def bond(mol, dens, matrix, a=0, b=1):
    return 2 * atom_table(mol, dens, matrix)[a, b]


def orthogonal_bond(mol, dens, ham, transform):
    """Bond ICOHP after the basis is made orthonormal by 'transform'."""
    inverse = np.linalg.inv(transform)
    return bond(mol, inverse @ dens @ inverse.T,
                transform.T @ ham @ transform)


def lowdin(overlap):
    vals, vecs = np.linalg.eigh(overlap)
    return (vecs / np.sqrt(vals)) @ vecs.T


# ---- molecule without shift
mol = make_molecule('def2-svp')
n_el = mol.nelectron
n_occ = n_el // 2
n_val = 16              # valence pairs: 4 electrons of Ti, 7 of each Cl
mf0, H0, S, E0, C0 = run_scf(mol)
P0 = density_matrix(C0, 0, n_occ)
V0 = density_matrix(C0, n_occ - n_val, n_occ)

# ---- size of the shift from the second moment of the charge
xyz = mol.atom_coords()
Z = mol.atom_charges()
with mol.with_common_orig((0, 0, 0)):
    r2_el = np.sum(P0 * mol.intor('int1e_r2'))
r2_nuc = np.sum(Z * np.sum(xyz**2, axis=1))
spread = r2_el - r2_nuc                        # bohr^2


def cell_shift(edge):                          # eV, edge in angstrom
    return (const.e * spread * BOHR**2
            / (6 * const.epsilon_0 * (edge * 1e-10)**3))


c_eV = cell_shift(CELL_EDGE)
c = c_eV / HARTREE

# fine quadrature grid for independent real-space checks
fine = dft.gen_grid.Grids(mol)
fine.verbose = 0
fine.atom_grid = {'Ti': (90, 434), 'Cl': (90, 434)}
fine.prune = None
fine.build()
pts, w = fine.coords, fine.weights
ao = mol.eval_gto('GTOval_sph', pts)
rho0 = np.einsum('pi,pi->p', ao @ P0, ao)

# integral of the potential from Poisson's equation at small wave vector
k = 0.01
charge_k = (np.sum(w * rho0 * 2 * np.sin(k * pts[:, 0] / 2)**2)
            - np.sum(Z * 2 * np.sin(k * xyz[:, 0] / 2)**2))
volume = (CELL_EDGE * 1e-10 / BOHR)**3
c_fourier = 4 * np.pi * charge_k / k**2 / volume * HARTREE
assert abs(c_fourier / c_eV - 1) < 0.01        # finite k and grid error

# a constant potential has the matrix c S, found here by quadrature
const_matrix = ao.T @ (w[:, None] * ao)
quad_error = np.max(np.abs(const_matrix - S))
assert quad_error < 1e-3                       # quadrature error
largest_offdiag = np.max(np.abs(const_matrix - np.eye(len(S))))
assert largest_offdiag > 0.1

# ---- new self-consistent calculation with the shifted potential
mf1, H1, _, E1, C1 = run_scf(mol, c, mf0)
P1 = density_matrix(C1, 0, n_occ)
V1 = density_matrix(C1, n_occ - n_val, n_occ)
rho1 = np.einsum('pi,pi->p', ao @ P1, ao)
moved_density = np.sum(w * np.abs(rho1 - rho0))
level_error = np.max(np.abs(E1 - E0 - c)) * HARTREE
assert moved_density < 1e-4
assert level_error < 1e-3
energy_change = (mf1.e_tot - mf0.e_tot) * HARTREE
assert abs(energy_change - c_eV * n_el) < 1e-3

# ---- bond quantities: all electrons and valence
I0, I1 = (bond(mol, P, H) * HARTREE for P, H in ((P0, H0), (P1, H1)))
J0, J1 = (bond(mol, V, H) * HARTREE for V, H in ((V0, H0), (V1, H1)))
O_all, O_val = bond(mol, P0, S), bond(mol, V0, S)
assert abs(I1 - I0 - c_eV * O_all) < 1e-3
assert abs(J1 - J0 - c_eV * O_val) < 1e-3
assert abs(I1 - I0) > 0.02                     # the effect is really there
L0, L1 = (bond(mol, P, H, 1, 2) * HARTREE for P, H in ((P0, H0), (P1, H1)))
O_ll = bond(mol, P0, S, 1, 2)
assert abs((I1 - L1) - (I0 - L0) - c_eV * (O_all - O_ll)) < 1e-3

# ---- budget: on-site and pair terms give the band energy and N
table_H = atom_table(mol, P0, H0)
table_S = atom_table(mol, P0, S)
assert abs(table_H.sum() - 2 * E0[:n_occ].sum()) < 1e-6
budget = (table_S[0, 0] + 4 * table_S[1, 1] + 4 * O_all + 6 * O_ll)
assert abs(budget - n_el) < 1e-3               # also tests equal bonds

# ---- adding c times the unit matrix is not a constant potential
_, C_wrong = eigh(H0 + c * np.eye(len(S)), S)
P_wrong = density_matrix(C_wrong, 0, n_occ)
left_space = n_el - np.sum((S @ P0 @ S) * P_wrong) / 2
left_right = n_el - np.sum((S @ P0 @ S) * P1) / 2
assert left_space > 1e-4 and abs(left_right) < 1e-6

# ---- cures: reference to a level, or an orthonormal basis
homo0, lumo0 = E0[n_occ - 1] * HARTREE, E0[n_occ] * HARTREE
homo1 = E1[n_occ - 1] * HARTREE
gap = lumo0 - homo0
ref_homo = bond(mol, V0, H0 - E0[n_occ - 1] * S) * HARTREE
ref_homo_shifted = bond(mol, V1, H1 - E1[n_occ - 1] * S) * HARTREE
ref_lumo = bond(mol, V0, H0 - E0[n_occ] * S) * HARTREE
assert abs(ref_homo - ref_homo_shifted) < 1e-3
assert abs(ref_lumo - ref_homo + gap * O_val) < 1e-6
X_low = lowdin(S)
X_gs = np.linalg.inv(cholesky(S, lower=True)).T
low0, low1 = (orthogonal_bond(mol, V, H, X_low) * HARTREE
              for V, H in ((V0, H0), (V1, H1)))
gs0, gs1 = (orthogonal_bond(mol, V, H, X_gs) * HARTREE
            for V, H in ((V0, H0), (V1, H1)))
assert abs(low1 - low0) < 1e-3 and abs(gs1 - gs0) < 1e-3

# ---- the same molecule in a minimal basis
small = make_molecule('sto-3g')
_, Hs, Ss, Es, Cs = run_scf(small)
Vs = density_matrix(Cs, n_occ - n_val, n_occ)
small_I = bond(small, Vs, Hs) * HARTREE
small_O = bond(small, Vs, Ss)
small_low = orthogonal_bond(small, Vs, Hs, lowdin(Ss)) * HARTREE

# ---- neglected: nonuniform potential of the 26 nearest images
weight = w * rho0
weight *= n_el / weight.sum()
edge = CELL_EDGE * 1e-10 / BOHR


def image_energy(site):
    total = 0.0
    for n in np.ndindex(3, 3, 3):
        step = np.array(n) - 1
        if step.any():
            s = site - edge * step
            total += np.sum(weight / np.linalg.norm(pts - s, axis=1))
            total -= np.sum(Z / np.linalg.norm(xyz - s, axis=1))
    return total * HARTREE


nonuniform = abs(image_energy(xyz[1]) - image_energy(xyz[0]))
assert nonuniform < 0.05 * c_eV
kT = const.k * SOURCE_TEMPERATURE / const.e
thermal = np.exp(-gap / (2 * kT))

# ---- crystal: chain of metal (M) and ligand (L) orbitals, lower band full
eM, eL, t_short, t_long = -5.0, -12.0, -3.0, -2.0    # eV
s_short, s_long, chain_c = 0.20, 0.12, 4.0


def chain(shift):
    m, l = eM + shift, eL + shift
    a, b = t_short + shift * s_short, t_long + shift * s_long
    out = np.zeros(5)
    mesh = 2 * np.pi * (np.arange(200) + 0.5) / 200
    for q in mesh:
        h = a + b * np.exp(-1j * q)
        s = s_short + s_long * np.exp(-1j * q)
        e, v = eigh(np.array([[m, h], [np.conj(h), l]]),
                    np.array([[1, s], [np.conj(s), 1]]))
        p = 2 * np.outer(v[:, 0], v[:, 0].conj())
        short = 2 * p[0, 1].real
        long_ = 2 * (p[0, 1] * np.exp(1j * q)).real
        site = p[0, 0].real * m + p[1, 1].real * l
        out += [short * a, short * s_short, 2 * e[0],
                site + short * a + long_ * b, p[0, 0].real]
    return out / len(mesh)


ch0, ch1 = chain(0.0), chain(chain_c)
assert abs(ch0[2] - ch0[3]) < 1e-9 and abs(ch1[2] - ch1[3]) < 1e-9
assert abs(ch1[0] - ch0[0] - chain_c * ch0[1]) < 1e-9
assert abs(ch1[4] - ch0[4]) < 1e-9
assert abs(ch1[2] - ch0[2] - 2 * chain_c) < 1e-9


def show(label, value, unit='', fmt='.4f'):
    print(f'{label}: {value:{fmt}} {unit}'.rstrip())


print('TiCl4, PBE/def2-SVP, all-electron; bond = one Ti-Cl')
show('Ti-Cl length', BOND_LENGTH, 'angstrom', '.2f')
show('electrons', n_el, '', 'd')
show('basis functions', len(S), '', 'd')
show('electron minus nuclear second moment', spread * (BOHR * 1e10)**2,
     'angstrom^2', '.3f')
show('cell edge', CELL_EDGE, 'angstrom', '.1f')
show('shift c, 10 angstrom cell', c_eV, 'eV')
show('same shift from Fourier check', c_fourier, 'eV')
show('shift c, 15 angstrom cell', cell_shift(15.0), 'eV')
show('max error of quadrature matrix vs S', quad_error, '', '.1e')
show('largest off-diagonal overlap', largest_offdiag, '', '.3f')
show('integrated |density change|', moved_density, 'electrons', '.1e')
show('max error of uniform level shift', level_error, 'eV', '.1e')
show('electronic total energy change', energy_change, 'eV')
show('c times N', c_eV * n_el, 'eV')
show('HOMO before', homo0, 'eV')
show('HOMO after', homo1, 'eV')
show('HOMO-LUMO gap', gap, 'eV')
show('ICOHP all electrons before', I0, 'eV')
show('ICOHP all electrons after', I1, 'eV')
show('overlap population all electrons', O_all)
show('ICOHP valence before', J0, 'eV')
show('ICOHP valence after', J1, 'eV')
show('ICOHP valence change', J1 - J0, 'eV')
show('overlap population valence', O_val)
show('c times valence overlap population', c_eV * O_val, 'eV')
show('Cl-Cl ICOHP all electrons before', L0, 'eV')
show('Cl-Cl ICOHP all electrons after', L1, 'eV')
show('Cl-Cl overlap population', O_ll)
show('net population Ti', table_S[0, 0])
show('net population each Cl', table_S[1, 1])
show('sum of all populations', budget)
show('electrons leaving old space, H + c*1', left_space, '', '.2e')
show('valence ICOHP, HOMO as zero, before', ref_homo, 'eV')
show('valence ICOHP, HOMO as zero, after', ref_homo_shifted, 'eV')
show('valence ICOHP, LUMO as zero', ref_lumo, 'eV')
show('valence ICOHP, Lowdin basis, before', low0, 'eV')
show('valence ICOHP, Lowdin basis, after', low1, 'eV')
show('valence ICOHP, Gram-Schmidt, first Cl, before', gs0, 'eV')
show('valence ICOHP, Gram-Schmidt, first Cl, after', gs1, 'eV')
show('STO-3G valence ICOHP', small_I, 'eV')
show('STO-3G valence overlap population', small_O)
show('STO-3G valence ICOHP, Lowdin basis', small_low, 'eV')
show('image potential, |Cl minus Ti site|', nonuniform * 1e3, 'meV', '.2f')
show('source temperature', SOURCE_TEMPERATURE, 'K', '.0f')
show('thermal factor exp(-gap/2kT)', thermal, '', '.1e')
print(f'chain site energies M, L: {eM}, {eL} eV')
print(f'chain couplings short, long: {t_short}, {t_long} eV')
print(f'chain overlaps short, long: {s_short}, {s_long}')
show('chain shift', chain_c, 'eV', '.1f')
show('chain short-bond ICOHP before', ch0[0], 'eV')
show('chain short-bond ICOHP after', ch1[0], 'eV')
show('chain short-bond overlap population', ch0[1])
show('chain band energy per cell before', ch0[2], 'eV')
show('chain band energy per cell after', ch1[2], 'eV')
print('tests ok')
```

Printed output:

```
TiCl4, PBE/def2-SVP, all-electron; bond = one Ti-Cl
Ti-Cl length: 2.17 angstrom
electrons: 90
basis functions: 103
electron minus nuclear second moment: 41.494 angstrom^2
cell edge: 10.0 angstrom
shift c, 10 angstrom cell: 1.2514 eV
same shift from Fourier check: 1.2511 eV
shift c, 15 angstrom cell: 0.3708 eV
max error of quadrature matrix vs S: 4.2e-06
largest off-diagonal overlap: 0.846
integrated |density change|: 3.6e-10 electrons
max error of uniform level shift: 4.7e-10 eV
electronic total energy change: 112.6269 eV
c times N: 112.6269 eV
HOMO before: -8.0789 eV
HOMO after: -6.8275 eV
HOMO-LUMO gap: 3.5888 eV
ICOHP all electrons before: -6.9563 eV
ICOHP all electrons after: -6.1098 eV
overlap population all electrons: 0.6764
ICOHP valence before: -4.8363 eV
ICOHP valence after: -4.0268 eV
ICOHP valence change: 0.8095 eV
overlap population valence: 0.6469
c times valence overlap population: 0.8095 eV
Cl-Cl ICOHP all electrons before: 0.0903 eV
Cl-Cl ICOHP all electrons after: 0.0839 eV
Cl-Cl overlap population: -0.0051
net population Ti: 20.1680
net population each Cl: 16.7893
sum of all populations: 90.0000
electrons leaving old space, H + c*1: 2.37e-02
valence ICOHP, HOMO as zero, before: 0.3896 eV
valence ICOHP, HOMO as zero, after: 0.3896 eV
valence ICOHP, LUMO as zero: -1.9318 eV
valence ICOHP, Lowdin basis, before: -31.5819 eV
valence ICOHP, Lowdin basis, after: -31.5819 eV
valence ICOHP, Gram-Schmidt, first Cl, before: -24.2582 eV
valence ICOHP, Gram-Schmidt, first Cl, after: -24.2582 eV
STO-3G valence ICOHP: -5.0729 eV
STO-3G valence overlap population: 0.5898
STO-3G valence ICOHP, Lowdin basis: -20.5154 eV
image potential, |Cl minus Ti site|: 0.37 meV
source temperature: 300 K
thermal factor exp(-gap/2kT): 7.2e-31
chain site energies M, L: -5.0, -12.0 eV
chain couplings short, long: -3.0, -2.0 eV
chain overlaps short, long: 0.2, 0.12
chain shift: 4.0 eV
chain short-bond ICOHP before: -0.8920 eV
chain short-bond ICOHP after: -0.6542 eV
chain short-bond overlap population: 0.0595
chain band energy per cell before: -24.1756 eV
chain band energy per cell after: -16.1756 eV
tests ok
```
